# Longitudinal and transverse diffusion of O₂⁻ ions in an oxygen process chamber

## Problem

A packet of O₂⁻ ions drifts through O₂ gas at 100 Pa and 300 K. The reduced field $E/N_g$ is 50, 100 or 150 Td, where 1 Td = 10⁻²¹ V m² and $N_g$ is the gas number density. Ion and molecule both have the mass $m$ = 32 amu. The packet starts as a Gaussian with standard deviation $w_0$ = 1 mm in every direction, and its centre drifts over $d$ = 2 cm.

The collisions are those of a model system:

- Every collision is a charge transfer. The old ion becomes a molecule, and the new ion starts with the velocity of a gas molecule, drawn from a Maxwellian at the gas temperature $T$.
- All ions at one place share the collision frequency $\nu = N_g\sigma g$, where $g$ is the root-mean-square relative speed of ions and molecules there. The cross-section $\sigma$ = 0.6 nm² is an assumed parameter.
- The gas is at rest and ideal, the field is uniform, and the number of ions is conserved. Space charge and walls are left out.

Find

1. the mobility $K$ and the ion temperatures along and across the field,
2. the diffusion coefficients $D_L$ (along) and $D_T$ (across) from the generalised Einstein relations,
3. the change in $D_L$ due to the heat flux,
4. the packet widths at the end of the drift.

**Conventions.** $e>0$ is the elementary charge and $E>0$ the field magnitude. The $z$ axis points along the electric force, which for a negative ion is opposite to the field vector. The drift speed is $v_d=KE$. Logarithmic derivatives are taken at fixed $N_g$ and $T$.

## Solution

### Step 1: Uniform drift

Let $a=eE/m$ be the acceleration, $s=k_BT/m$, and $\mathbf w$ the velocity of an ion. In a uniform steady state, the field and the collisions balance for every velocity moment $\phi$:

$$a\left\langle \frac{\partial \phi}{\partial w_z}\right\rangle=\nu\left(\langle\phi\rangle-\langle\phi\rangle_{\rm gas}\right).$$

Four choices of $\phi$ give what is needed:

- $\phi=w_z$ gives $a=\nu v_d$.
- $\phi=w_z^2$ gives $\langle w_z^2\rangle=s+2v_d^2$, so the variance of $w_z$ is $s+v_d^2$.
- $\phi=w_x^2$ gives $\langle w_x^2\rangle=s$.
- $\phi=w_z^3$ gives $\langle w_z^3\rangle=3v_d(s+2v_d^2)$, so the third central moment is $2v_d^3$.

With temperatures defined by the velocity variances,

$$k_BT_L=k_BT+mv_d^2,\qquad T_T=T .$$

The choice $\phi=w_x^2w_z$ gives $\langle w_x^2w_z\rangle=sv_d$, so transverse motion carries no heat along $z$. The heat flux per ion is therefore half of $m$ times the third central moment:

$$\frac{q_z}{n}=m v_d^3 .$$

The mean-square ion speed is $W=3s+2v_d^2$. Since the gas adds $3s$ to the mean-square relative speed, $g^2=W+3s=6s+2v_d^2$. The momentum balance then becomes

$$v_d\sqrt{6s+2v_d^2}=H,\qquad H=\frac{e}{m\sigma}\,\frac{E}{N_g}.$$

Squaring gives a quadratic equation for $v_d^2$, with the positive root

$$v_d^2=\tfrac12\left(\sqrt{9s^2+2H^2}-3s\right).$$

Differentiating $\ln H$ with respect to $\ln v_d$ gives the slope of the mobility, $\kappa$:

$$1+\kappa=\frac{d\ln v_d}{d\ln E}=\frac{3s+v_d^2}{3s+2v_d^2},\qquad \kappa\equiv\frac{d\ln K}{d\ln E}.$$

### Step 2: A weak density gradient as an extra force

Now let the ion density $n$ vary slowly in space. Keep terms of first order in $\nabla \ln n$, and drop its products and higher derivatives. The momentum balance becomes

$$\mathbf a_{\rm eff}=\nu\mathbf v,\qquad \mathbf a_{\rm eff}=\mathbf a-\frac{k_B\mathbf T}{m}\cdot\nabla\ln n ,$$

where $\mathbf T$ is the diagonal tensor with entries $T_T,T_T,T_L$. The energy balance contains the work done by the same effective force, and the heat flux $\mathbf q$:

$$\mathbf a_{\rm eff}\cdot\mathbf v-\frac{\mathbf q}{nm}\cdot\nabla\ln n=\tfrac12\nu\,(W-3s).$$

First drop the heat flux. Both balances then have the form of the uniform case, with $\mathbf a$ replaced by $\mathbf a_{\rm eff}$. The mean velocity is thus the uniform drift velocity evaluated at the effective force.

**Gradient along the field.** With $G=\partial_z\ln n$, the effective field is $E-(k_BT_L/e)G$, and to first order

$$v_z=v_d-\frac{k_BT_L}{e}\frac{dv_d}{dE}\,G .$$

The flux is $nv_z=nv_d-D_L\,\partial_z n$. Since $dv_d/dE=K(1+\kappa)$,

$$\boxed{\frac{eD_L}{K}=k_BT_L\left(1+\frac{d\ln K}{d\ln E}\right)}$$

**Gradient across the field.** A small transverse force turns the force vector but leaves its magnitude unchanged to first order. The mobility therefore keeps its value, and

$$\boxed{\frac{eD_T}{K}=k_BT_T}$$

The heat flux points along $z$, so its product with a transverse gradient is zero. In this model it leaves $D_T$ unchanged.

### Step 3: Restoring the heat flux

For a gradient along $z$, the full energy balance gives

$$\nu^2=(N_g\sigma)^2\left(6s+2v_z^2-\frac{2v_d^3G}{\nu}\right).$$

Write $v_z=v_d+\delta v$ and $b=v_d^2/(3s+v_d^2)$. Linearising this equation and the momentum balance, with $\nu=a/v_d$ in the small terms, gives

$$\frac{\delta\nu}{\nu}=b\left(\frac{\delta v}{v_d}-\frac{v_d^2G}{2a}\right),\qquad
\frac{\delta\nu}{\nu}+\frac{\delta v}{v_d}=-\frac{k_BT_L}{ma}\,G .$$

Eliminate $\delta\nu$, and use $1/(1+b)=1+\kappa$ and $b/(1+b)=-\kappa$. With $D_L^{(q)}=-\delta v/G$,

$$\boxed{\frac{eD_L^{(q)}}{K}=k_BT_L(1+\kappa)+\tfrac12mv_d^2\,\kappa}$$

The last term is the heat-flux correction. It vanishes for $\kappa=0$, which is the case of constant collision frequency: the momentum balance alone then fixes the velocity. Here $\kappa<0$, so the correction lowers $D_L$.

### Step 4: Numbers

The ideal-gas law gives $N_g=p/(k_BT)$ = 2.41 × 10²² m⁻³. The thermal term is $s$ = 7.79 × 10⁴ m²/s².

At 100 Td the field is $E$ = 2410 V/m, and $H$ = 5.03 × 10⁵ m²/s². The root from Step 1 is $v_d^2$ = 2.57 × 10⁵ m²/s², so $v_d$ = 507 m/s. Dividing by $E$ gives $K$ = 0.210 m²/(V s).

The longitudinal thermal energy is $k_BT_L$ = 0.111 eV, and the slope factor is $1+\kappa$ = 0.656. The product $(K/e)\,k_BT_L(1+\kappa)$ is $D_L$ = 0.0153 m²/s. The heat-flux term contributes $\tfrac12mv_d^2\kappa$ = −0.0147 eV to $eD_L^{(q)}/K$, which lowers the coefficient to 0.0122 m²/s.

The same steps give the other columns:

| Quantity | 50 Td | 100 Td | 150 Td |
|---|---:|---:|---:|
| $v_d$ (m/s) | 309 | 507 | 655 |
| $K$ (m²/(V s)) | 0.256 | 0.210 | 0.181 |
| $\kappa$ | −0.225 | −0.344 | −0.393 |
| $T_T$ (K) | 300 | 300 | 300 |
| $T_L$ (K) | 669 | 1290 | 1950 |
| $D_T$ (m²/s) | 0.00663 | 0.00543 | 0.00467 |
| $D_L$, Einstein relation (m²/s) | 0.0114 | 0.0153 | 0.0184 |
| $D_L^{(q)}$, with heat flux (m²/s) | 0.0105 | 0.0122 | 0.0134 |
| Reduction by heat flux (%) | 8.01 | 20.1 | 27.4 |

These values belong to the model with its assumed cross-section. The reduction grows with the field at the three points.

### Step 5: Width of the packet

With constant coefficients, a Gaussian packet stays Gaussian, and its variance grows linearly with time. After the drift time $t=d/v_d$,

$$w_L=\sqrt{w_0^2+2D_L^{(q)}t},\qquad w_T=\sqrt{w_0^2+2D_Tt}.$$

| Quantity | 50 Td | 100 Td | 150 Td |
|---|---:|---:|---:|
| $t$ (µs) | 64.6 | 39.4 | 30.5 |
| $w_L$ (mm) | 1.54 | 1.40 | 1.35 |
| $w_T$ (mm) | 1.36 | 1.20 | 1.13 |

**Check of the weak gradient.** One standard deviation from the centre of the initial packet, $|\partial_z\ln n|=1/w_0$. The gradient force there, relative to the electric force, is $k_BT_L/(eEw_0)$. Its largest value among the three fields is 0.0477, which is below one tenth. As the packet widens, this ratio falls.

## Result

At 100 Td the model gives $D_T$ = 0.00543 m²/s and, with the heat flux included, $D_L^{(q)}$ = 0.0122 m²/s. The packet ends with widths of 1.40 mm along the field and 1.20 mm across it.

Using the gas temperature in the ordinary Einstein relation $D=Kk_BT/e$ would reproduce $D_T$ here, because $T_T=T$. Along the field it would give a value too small by a factor of 1.59 at 50 Td and 2.87 at 150 Td.